# Fast luminescence decay from carrier diffusion in a bimolecular emitter: test program

```python
"""Diffusion imitates fast recombination in the light of a bimolecular emitter.

Result under test: pairs start as n0*exp(-z/depth) in a film with reflecting
faces, diffuse with diffusivity D and are lost at rate k. The light, the
integral of n^2 over z, starts to fall at rate 2k + 2D/depth^2, while the
number of pairs falls only as exp(-k t). The light is also a sum of decaying
exponentials with positive weights, as from patches with unequal lifetimes.

Units inside the program: nm, ns, and density in units of the initial peak n0.
The finite-volume solver uses the diffusion equation only; the derived
formulas are compared with it. Doping enters the light and the radiative loss;
its effect on the diffusivity is left out.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import erfcx

# Rough typical values for InP, and chosen conditions
temperature = 300.0            # K
mobility_e, mobility_h = 4500.0, 150.0   # cm2/Vs
mass_e, mass_h = 0.08, 0.6     # electron masses
gap = 1.34                     # eV
wavelength = 780.0             # nm
depth = 300.0                  # nm, absorption depth of the pulse
thickness = 3000.0             # nm
lifetime = 50.0                # ns
peak_density = 2e17            # cm^-3
doping = 1e15                  # cm^-3
radiative = 1e-10              # cm3/s
auger = 1e-30                  # cm6/s
surface_velocity = 1000.0      # cm/s, each face
escape_depth = 10000.0         # nm, absorption depth of detected light
strong_escape_depth = 2000.0   # nm, same, for detection nearer the peak
cooling_time = 1e-3            # ns
spot_sigma = 50000.0           # nm, Gaussian width of the pair density

k_loss = 1 / lifetime
thermal_voltage = const.k * temperature / const.e
D_cm = 2 * thermal_voltage * mobility_e * mobility_h / (mobility_e + mobility_h)
D = D_cm * 1e5                 # nm2/ns


def simulate(times, diffusivity=D, start_depth=depth, width=thickness,
             k=k_loss, B=0.0, C=0.0, background=0.0, S=0.0, hot=0.0,
             cells=600, profile=None):
    """Cell densities at the given times (the first time must be zero)."""
    dx = width / cells
    z = (np.arange(cells) + 0.5) * dx
    start = np.exp(-z / start_depth) if profile is None else profile(z)

    def rate(t, n):
        d_now = diffusivity * (1 + hot * np.exp(-t / cooling_time))
        change = -k * n - B * n * (n + background) - C * n**3
        exchange = d_now * np.diff(n) / dx**2
        change[:-1] += exchange
        change[1:] -= exchange
        change[0] -= S * n[0] / dx
        change[-1] -= S * n[-1] / dx
        return change

    result = solve_ivp(rate, (0, times[-1]), start, method="LSODA",
                       t_eval=times, rtol=1e-8, atol=1e-11, lband=1, uband=1)
    assert result.success
    return z, result.y


def light(times, escape=np.inf, background=0.0, **settings):
    """Simulated light, normalized to its value at time zero."""
    z, n = simulate(times, background=background, **settings)
    signal = np.sum(n * (n + background) * np.exp(-z / escape)[:, None], axis=0)
    return signal / signal[0]


def deep_film(s):
    """Derived light of a very thick film without loss, s = 2 D t / depth^2."""
    return (1 - 2 * s) * erfcx(np.sqrt(s)) + 2 * np.sqrt(s / np.pi)


# Derived modes of the finite film, also read as patches of a mosaic
mode = np.arange(4001)
q = mode * np.pi / thickness
amplitude = (2 / thickness) * (1 / depth) * (
    1 - (-1.0)**mode * np.exp(-thickness / depth)) / (1 / depth**2 + q**2)
amplitude[0] /= 2
weight = thickness / 2 * amplitude**2
weight[0] *= 2
weight /= depth / 2 * (1 - np.exp(-2 * thickness / depth))
patch_rate = k_loss + D * q**2


def film_light(t):
    return float(np.sum(weight * np.exp(-2 * patch_rate * t)))


assert abs(weight.sum() - 1) < 1e-6

# Finite film: light and pair number against the solver
table_times = np.array([0, 0.02, 0.06, 0.2, 0.5, 1.0, 2.0, 5.0, 10.0, 20.0])
z_grid, n_grid = simulate(table_times)
table_light = np.sum(n_grid**2, axis=0) / np.sum(n_grid[:, 0]**2)
table_pairs = n_grid.sum(axis=0) / n_grid[:, 0].sum()
assert np.allclose(table_light, [film_light(t) for t in table_times], atol=3e-4)
assert np.allclose(table_pairs, np.exp(-k_loss * table_times), atol=1e-5)
tail_lifetime = 2 * 10.0 / np.log(table_light[-2] / table_light[-1])
assert abs(tail_lifetime / lifetime - 1) < 1e-3

# Level left after spreading, without loss
plateau = 2 * np.tanh(thickness / depth / 2) / (thickness / depth)
assert abs(light(np.array([0, 10.0]), k=0.0)[1] - plateau) < 1e-4

# Very thick film: closed form and its limits
deep_times = np.array([0, 0.02, 0.1, 0.3])
deep_simulated = light(deep_times, width=20 * depth, k=0.0, cells=1200)
assert np.allclose(deep_simulated, deep_film(2 * D * deep_times / depth**2),
                   atol=3e-4)
assert abs(deep_film(100.0) / (2 / np.sqrt(100 * np.pi)) - 1) < 0.02
small = 1e-3
assert abs(deep_film(small) - (1 - small + 8 * small**1.5
                              / (3 * np.sqrt(np.pi)))) < 2 * small**2

# Balance of the light at a later moment
moment = np.array([0, 0.199, 0.2, 0.201])
z_b, n_b = simulate(moment)
dx_b = z_b[1] - z_b[0]
square = np.sum(n_b**2, axis=0) * dx_b
slope = (square[3] - square[1]) / (moment[3] - moment[1])
gradient_term = np.sum(np.gradient(n_b[:, 2], dx_b)**2) * dx_b
assert abs(slope / (-2 * k_loss * square[2] - 2 * D * gradient_term) - 1) < 5e-3


def simulated_initial_rate(**settings):
    """Initial fall rate, extrapolated to time zero in powers of sqrt(t)."""
    t = np.array([0, 1, 4, 16]) * 2e-4
    mean_rate = (1 - light(t, cells=1200, **settings)[1:]) / t[1:]
    return np.polyfit(np.sqrt(t[1:]), mean_rate, 2)[-1]


spread_rate = 2 * D / depth**2
initial_rate = 2 * k_loss + spread_rate
rate_simulated = simulated_initial_rate()
assert abs(rate_simulated / initial_rate - 1) < 0.01
assert abs(simulated_initial_rate(k=10.0) / (20 + spread_rate) - 1) < 0.01
rate_deeper = simulated_initial_rate(start_depth=2 * depth, k=0.0)
assert abs(rate_deeper / (spread_rate / 4) - 1) < 0.01
rate_doped = simulated_initial_rate(background=5.0, k=0.0)
assert abs(rate_doped / (spread_rate / 11) - 1) < 0.01

# Controls: no fast part without a gradient, nor without diffusion
control_times = np.array([0, 0.5, 5.0])
plain_decay = np.exp(-2 * k_loss * control_times)
assert np.allclose(light(control_times, profile=np.ones_like), plain_decay,
                   atol=1e-5)
assert np.allclose(light(control_times, diffusivity=0.0), plain_decay, atol=1e-5)

# Misreading, and true loss when the light has fallen to 1/e
window = 0.1
misread = 2 * window / np.log(1 / film_light(window))
time_e = brentq(lambda t: film_light(t) - np.exp(-1), 1e-4, 20)
lost_film = 1 - np.exp(-k_loss * time_e)
lost_mosaic = 1 - np.sum(weight * np.exp(-patch_rate * time_e))
assert lost_mosaic > 10 * lost_film

# Neglected effects
def filling(eta):
    """Density over effective density of states, from the Fermi function."""
    return 2 / np.sqrt(np.pi) * quad(
        lambda x: 2 * x**2 / (1 + np.exp(x**2 - eta)), 0, 8)[0]


def degeneracy_factor(mass):
    """Diffusivity over mobility, relative to the thermal voltage."""
    states = 2 * (2 * np.pi * mass * const.m_e * const.k * temperature
                  / const.h**2)**1.5 * 1e-6
    ratio = peak_density / states
    eta = brentq(lambda x: filling(x) - ratio, -12, 5)
    factor = ratio / ((filling(eta + 1e-3) - filling(eta - 1e-3)) / 2e-3)
    assert abs(factor - 1 - ratio / np.sqrt(8)) < 0.01
    return factor


D_factor = (degeneracy_factor(mass_e) + degeneracy_factor(mass_h)) / 2
photon = const.h * const.c / (wavelength * 1e-9) / const.e
hot_temperature = (photon - gap) * const.e / (3 * const.k)
hot_excess = hot_temperature / temperature - 1
clock_shift = hot_excess * cooling_time


def losses(fluence=1.0):
    """Coefficients in solver units for a peak density fluence*peak_density."""
    peak = peak_density * fluence
    return dict(B=radiative * peak * 1e-9, C=auger * peak**2 * 1e-9,
                background=doping / peak, S=surface_velocity * 0.01)


full = losses()
cases = {
    "doping": dict(background=full["background"]),
    "radiative + Auger": dict(B=full["B"], C=full["C"]),
    "surfaces": dict(S=full["S"]),
    "self-absorption": dict(escape=escape_depth),
    "degeneracy (bound)": dict(diffusivity=D * D_factor),
    "hot carriers": dict(hot=hot_excess),
    "all six": dict(full, escape=escape_depth, diffusivity=D * D_factor,
                    hot=hot_excess),
    "strong self-abs.": dict(escape=strong_escape_depth),
}
check_times = np.array([0, time_e, 5.0, 10.0, 20.0])
ideal = light(check_times)
case_light = {name: light(check_times, **s) for name, s in cases.items()}
shift = {name: 100 * (v / ideal - 1) for name, v in case_light.items()}
assert abs(shift["all six"][1]) < 15
assert abs(case_light["hot carriers"][1] - film_light(time_e + clock_shift)) < 3e-4
full_tail = 2 * 10.0 / np.log(case_light["all six"][3] / case_light["all six"][4])

# Lateral spreading: one axis simulated, two axes give its square
lateral_t, sigma_test = 0.1, 300.0
one_axis = light(np.array([0, lateral_t]), k=0.0,
                 profile=lambda z: np.exp(-z**2 / (2 * sigma_test**2)))[1]
assert abs(one_axis**2 - 1 / (1 + 2 * D * lateral_t / sigma_test**2)) < 3e-4
lateral_rate = 2 * D / spot_sigma**2


def half_time(**settings):
    t = np.linspace(0, 0.6, 601)
    return np.interp(0.5, light(t, **settings)[::-1], t[::-1])


# Pulse energy test: diffusing film against true bimolecular loss
half_film = [half_time(escape=escape_depth, **losses(f)) for f in (1.0, 0.25)]
B_misread = D / depth**2       # per ns at the full peak density
half_true = [half_time(profile=np.ones_like, B=B_misread * f)
             for f in (1.0, 0.25)]
assert abs(half_film[1] / half_film[0] - 1) < 0.15
assert abs(half_true[1] / half_true[0] / 4 - 1) < 0.05
assert abs(half_true[0] * B_misread / (np.sqrt(2) - 1) - 1) < 0.01

print(f"temperature {temperature:.0f} K; film {thickness:.0f} nm; depth {depth:.0f} nm")
print(f"mobilities e, h: {mobility_e:.0f}, {mobility_h:.0f} cm2/Vs")
print(f"ambipolar diffusivity: {D_cm:.2f} cm2/s")
print(f"peak density {peak_density:.1e}, doping {doping:.1e} cm^-3")
print(f"true lifetime: {lifetime:.1f} ns")
print(f"initial light rate, formula: {initial_rate:.3f} per ns")
print(f"initial light rate, solver: {rate_simulated:.3f} per ns")
print(f"part from recombination, 2k: {2 * k_loss:.3f} per ns")
print(f"apparent lifetime from initial rate: {2 / initial_rate:.4f} ns")
print(f"apparent lifetime, first {window * 1000:.0f} ps: {misread:.3f} ns")
print(f"apparent lifetime, 10 to 20 ns: {tail_lifetime:.2f} ns")
print(f"level after spreading, no loss: {plateau:.4f}")
print(f"slowest spreading time in light: {1 / (2 * D * q[1]**2):.3f} ns")
print("time (ns), light, pairs left:")
for t, brightness, pairs in zip(table_times, table_light, table_pairs):
    print(f"  {t:5.2f}  {brightness:.4f}  {pairs:.4f}")
print(f"light reaches 1/e at: {time_e:.3f} ns")
print(f"pairs lost by then, film: {100 * lost_film:.2f} %")
print(f"pairs lost by then, mosaic: {100 * lost_mosaic:.1f} %")
print("mosaic patch: area fraction, lifetime (ns)")
for m in range(4):
    print(f"  {m}: {weight[m]:.4f}, {1 / patch_rate[m]:.4f}")
print(f"spreading rate, depth {2 * depth:.0f} nm: {rate_deeper:.3f} per ns")
print(f"spreading rate, N0 = 5 n0, same D: {rate_doped:.3f} per ns")
print(f"half-time, film, full and 1/4 pulse: {half_film[0]:.3f}, {half_film[1]:.3f} ns")
print(f"half-time, true bimolecular: {half_true[0]:.3f}, {half_true[1]:.3f} ns")
print(f"misread B: {B_misread * 1e9 / peak_density:.2e} cm3/s; used B: {radiative:.1e}")
print(f"Auger {auger:.1e} cm6/s; surface velocity {surface_velocity:.0f} cm/s")
print(f"escape depths: {escape_depth:.0f}, {strong_escape_depth:.0f} nm")
print(f"degeneracy raises D at the peak by {100 * (D_factor - 1):.1f} %")
print(f"photon {photon:.3f} eV, gap {gap:.2f} eV, hot start {hot_temperature:.0f} K")
print(f"cooling time {cooling_time * 1000:.1f} ps; clock shift {clock_shift * 1000:.2f} ps")
print("change of light (%) at 1/e time and at 5 ns:")
for name, change in shift.items():
    print(f"  {name}: {change[1]:+.2f}, {change[2]:+.2f}")
print(f"apparent tail lifetime with all six: {full_tail:.1f} ns")
print(f"lateral rate, sigma {spot_sigma / 1000:.0f} um: {lateral_rate:.2e} per ns")
print("no test failed")
```

It prints:

```
temperature 300 K; film 3000 nm; depth 300 nm
mobilities e, h: 4500, 150 cm2/Vs
ambipolar diffusivity: 7.51 cm2/s
peak density 2.0e+17, doping 1.0e+15 cm^-3
true lifetime: 50.0 ns
initial light rate, formula: 16.719 per ns
initial light rate, solver: 16.686 per ns
part from recombination, 2k: 0.040 per ns
apparent lifetime from initial rate: 0.1196 ns
apparent lifetime, first 100 ps: 0.412 ns
apparent lifetime, 10 to 20 ns: 50.00 ns
level after spreading, no loss: 0.2000
slowest spreading time in light: 0.607 ns
time (ns), light, pairs left:
   0.00  1.0000  1.0000
   0.02  0.8434  0.9996
   0.06  0.6990  0.9988
   0.20  0.4957  0.9960
   0.50  0.3462  0.9900
   1.00  0.2538  0.9802
   2.00  0.1960  0.9608
   5.00  0.1638  0.9048
  10.00  0.1341  0.8187
  20.00  0.0899  0.6703
light reaches 1/e at: 0.434 ns
pairs lost by then, film: 0.86 %
pairs lost by then, mosaic: 51.8 %
mosaic patch: area fraction, lifetime (ns)
  0: 0.2000, 50.0000
  1: 0.3314, 1.1862
  2: 0.2056, 0.3019
  3: 0.1122, 0.1346
spreading rate, depth 600 nm: 4.168 per ns
spreading rate, N0 = 5 n0, same D: 1.513 per ns
half-time, film, full and 1/4 pulse: 0.183, 0.199 ns
half-time, true bimolecular: 0.050, 0.196 ns
misread B: 4.17e-08 cm3/s; used B: 1.0e-10
Auger 1.0e-30 cm6/s; surface velocity 1000 cm/s
escape depths: 10000, 2000 nm
degeneracy raises D at the peak by 6.5 %
photon 1.590 eV, gap 1.34 eV, hot start 965 K
cooling time 1.0 ps; clock shift 2.22 ps
change of light (%) at 1/e time and at 5 ns:
  doping: +1.68, +4.48
  radiative + Auger: -0.50, -2.34
  surfaces: -1.32, -7.06
  self-absorption: -3.44, -11.99
  degeneracy (bound): -2.51, -0.02
  hot carriers: -0.21, -0.00
  all six: -6.26, -16.40
  strong self-abs.: -15.07, -43.36
apparent tail lifetime with all six: 37.0 ns
lateral rate, sigma 50 um: 6.00e-04 per ns
no test failed
```
